# Capacitance per gap of a thin comb with equal strips and gaps

**Question**

I have an infinite row of long metal strips lying in one plane. Each strip has width \(w\), the gaps have the same width \(g=w\), and the potentials alternate between \(+V/2\) and \(-V/2\). The strips are very thin and everything around them has permittivity \(\epsilon\). The exercise asks me to show that the capacitance per length across each gap equals \(\epsilon\) exactly.

I expected elliptic integrals, and I do not see how the width can drop out. Three things confuse me:

1. Which charge belongs to "one gap", and do I count one face of the strip or both?
2. Is this the same as the mutual capacitance of two neighbouring strips?
3. I want to use the result for a test comb of 20 nm thick TiN in a low-k film, with 500 nm strips and gaps. How wrong is the ideal formula there?

**Answer**

**What is being computed**

Let the strips lie in the plane \(y=0\), run along the third direction, and repeat with centre-to-centre period \(p=w+g=2w\). A strip at \(+V/2\) occupies \(|x|<p/4\). The next gap is \(p/4<x<3p/4\), and the strip beyond it is at \(-V/2\).

Each strip borders two gaps and is symmetric about its centre line, so half of its charge belongs to each gap. Let \(q\) be the charge per length on a half-strip, counting both its upper and lower faces. The voltage across the gap is the full difference \(V\), so

\[
C=\frac{q}{V}.
\]

With this definition a whole strip carries \(2CV\). Counting one face would halve the answer; dividing by \(V/2\) would double it.

**Boundary conditions**

Reflection in the plane of the strips leaves the problem unchanged, so the potential \(\phi\) is even in \(y\) and \(E_y=-\partial_y\phi\) is odd. In a gap there is no surface charge, so \(E_y\) is continuous across \(y=0\). Being odd and continuous, it vanishes there. On a strip the tangential field vanishes. Just above the plane, then,

\[
E_x=0\ \text{(strips)},\qquad E_y=0\ \text{(gaps)}.
\]

Gauss's law gives the charge density on both faces together:

\[
\sigma=\epsilon\,[E_y(x,0^+)-E_y(x,0^-)]=2\epsilon E_y(x,0^+).
\]

**The field in closed form**

Write \(z=x+iy\) and \(F=E_x-iE_y\) for \(y>0\). The Cauchy–Riemann equations for \(F\) read \(\partial_xE_x=-\partial_yE_y\) and \(\partial_yE_x=\partial_xE_y\). These are the statements that the field has no divergence and no curl. Any analytic \(F\) is therefore an electrostatic field in the charge-free upper half-plane.

We need \(F\) imaginary on strips and real in gaps. A square root changes in this way when its argument changes sign, and \(\cos(2\pi x/p)\) changes sign at every strip edge. So try

\[
F(z)=\frac{-iA}{\sqrt{\cos(2\pi z/p)}},\qquad A>0,
\]

with the root positive on the strip centred at \(x=0\).

The root must be single-valued above the plane. For real \(a,b\),

\[
|\cos(a+ib)|^2=\cos^2a+\sinh^2b,
\]

which is nonzero for \(b>0\). The cosine thus has no zeros in the upper half-plane, a region without holes, and one branch of the root is analytic throughout it.

On the central strip \(F=-iA/\sqrt{\cos(2\pi x/p)}\), so

\[
E_x=0,\qquad E_y=\frac{A}{\sqrt{\cos(2\pi x/p)}}.
\]

To enter the gap, pass above the edge on a small semicircle \(z=p/4+re^{i\theta}\), with \(\theta\) going from \(\pi\) to \(0\). Near the edge

\[
\cos\frac{2\pi z}{p}=-\sin\frac{2\pi re^{i\theta}}{p}\simeq\frac{2\pi r}{p}\,e^{i(\theta-\pi)}.
\]

The phase of the cosine goes from \(0\) to \(-\pi\), and that of its root from \(0\) to \(-\pi/2\). In the gap the root is \(-i\sqrt{|\cos(2\pi x/p)|}\), and the two factors \(-i\) cancel:

\[
E_x=\frac{A}{\sqrt{|\cos(2\pi x/p)|}},\qquad E_y=0.
\]

The field points from the positive to the negative strip, as it should.

Passing above the next edge, \(x=3p/4\), lowers the phase of the root by another \(\pi/2\). The root is then negative, which gives \(E_y<0\) on the negative strip. Moreover \(F(z+p)^2=F(z)^2\), so \(F(z+p)=\pm F(z)\) with one sign throughout the half-plane. The strips just compared select the minus sign: the field alternates with period \(p\).

Far above the plane, \(\cos(2\pi z/p)\simeq\tfrac12e^{-2\pi iz/p}\), hence \(F\propto e^{i\pi z/p}\) and \(|F|\propto e^{-\pi y/p}\). The field decays. Measuring the potential from infinity, \(\phi(x,y)=\int_y^\infty E_y\,dy'\) also changes sign under \(x\to x+p\). Neighbouring strips therefore have opposite potentials, and these are \(\pm V/2\) once \(A\) is chosen to give the difference \(V\).

**Why no other field is possible**

Continue the solution to \(y<0\) by reflection; it joins smoothly across the gaps because \(E_y=0\) there. Suppose a second solution has the same strip potentials, the same repeat length \(2p\), finite field energy per cell, and no applied field at infinity. Let \(u\) be the difference of the two potentials. In one cell of width \(2p\), outside the metal, \(\nabla^2u=0\) gives

\[
\int|\nabla u|^2\,dx\,dy=\oint u\,\frac{\partial u}{\partial n}\,ds .
\]

On the strips \(u=0\). The contributions of the two side walls cancel by periodicity. At large \(|y|\) the gradient of \(u\) dies out while \(u\) stays bounded. Around a strip edge, finite energy permits a gradient growing as \(r^{-1/2}\), with \(u\propto r^{1/2}\); the integral over a circle of radius \(r\) is then of order \(r\) and vanishes as \(r\to0\). So \(\nabla u=0\), and since \(u=0\) on the metal, \(u=0\) everywhere. The trial field is the solution.

**The capacitance**

Define the integral across a strip,

\[
I=\int_{-p/4}^{p/4}\frac{dx}{\sqrt{\cos(2\pi x/p)}}.
\]

The voltage across the gap is

\[
V=\int_{p/4}^{3p/4}E_x\,dx=A\int_{p/4}^{3p/4}\frac{dx}{\sqrt{|\cos(2\pi x/p)|}}=AI.
\]

The last step uses \(x=x'+p/2\): it changes the cosine to \(-\cos(2\pi x'/p)\) and moves the limits to \(\pm p/4\).

The half-strip next to this gap covers \(0<x<p/4\). The integrand is even, so this is half of \(I\):

\[
q=\int_0^{p/4}2\epsilon E_y\,dx=2\epsilon A\,\frac I2=\epsilon AI.
\]

Therefore

\[
\boxed{C=\frac{q}{V}=\frac{\epsilon AI}{AI}=\epsilon.}
\]

The elliptic integral you expected is \(I\). It cancels because the charge density along a strip has the same profile as the field along a gap. The independence of \(p\) at fixed \(w/p\) is less special: enlarging a two-dimensional electrostatic problem uniformly does not change its capacitance per length. What is special to \(w=g\) is the value \(\epsilon\).

As a check that does not use \(F\), I solved Poisson's equation for equal widths in two ways. A Fourier expansion of the potential gave \(C/\epsilon=1.000004\), and small charged panels on the strip gave 0.99998.

**Unequal strips and gaps**

Keep \(p=w+g\), but let \(w\ne g\). The edges are now at \(x=\pm w/2\), and the field becomes

\[
F=\frac{-iA}{\sqrt{\cos(2\pi z/p)-\cos(\pi w/p)}}.
\]

The expression under the root again vanishes for real \(z\) only. For \(b\neq0\), \(\cos(a+ib)\) is real only if \(\sin a=0\), and then its magnitude is \(\cosh b>1\), whereas \(|\cos(\pi w/p)|<1\). The expression also falls through zero at the right-hand edge as before, so the phase argument carries over. Let

\[
S(w)=\int_{-w/2}^{w/2}\frac{dx}{\sqrt{\cos(2\pi x/p)-\cos(\pi w/p)}}.
\]

The half-strip charge is \(q=\epsilon A\,S(w)\). In the gap put \(x=x'+p/2\). Since \(\cos(\pi w/p)=-\cos(\pi g/p)\), the magnitude under the root becomes \(\cos(2\pi x'/p)-\cos(\pi g/p)\), and \(V=A\,S(g)\). Thus

\[
C(w)=\epsilon\,\frac{S(w)}{S(g)},\qquad C(w)\,C(g)=\epsilon^2,
\]

where \(C(g)\) belongs to the comb with metal and gap interchanged. Equal widths are the case that this exchange maps to itself. For \(w=0.3p\) the formula gives \(0.74111\,\epsilon\), and the Fourier solution agrees to the digits shown. For \(w=0.7p\) that solution gives \(1.34933\,\epsilon\). The product of the two Fourier values is \(1.00001\,\epsilon^2\).

For very narrow strips, \(w\ll p\), the cosines in \(S(w)\) can be expanded:

\[
S(w)\simeq\frac{p}{\sqrt2\,\pi}\int_{-w/2}^{w/2}\frac{dx}{\sqrt{w^2/4-x^2}}=\frac{p}{\sqrt2}.
\]

In the gap, the field near each of the two narrow strips falls as \(1/\text{distance}\) from about \(w\) out to about \(p\). This gives \(S(g)\simeq(\sqrt2\,p/\pi)\ln(p/w)\) to leading logarithm, and

\[
C\simeq\frac{\pi\epsilon}{2\ln(p/w)}\qquad(w\ll p).
\]

The capacitance then vanishes slowly, as for thin wires. The leading logarithm alone is crude: it is 41% too high at \(w=0.1p\) and still 20% too high at \(w=0.01p\). Keeping the constant replaces \(\ln(p/w)\) by \(\ln(8p/\pi w)\), which gives \(0.4852\,\epsilon\) against the exact \(0.4855\,\epsilon\) at \(w=0.1p\); the same factor \(8/\pi\) belongs in the narrow-gap logarithm below. By the product rule, it grows as \((2\epsilon/\pi)\ln(p/g)\) for very narrow gaps.

**Different materials above and below**

Suppose the permittivity is \(\epsilon_1\) above the plane and \(\epsilon_2\) below it. For equal widths the same field still solves the problem: in the gaps \(E_y=0\), so the normal displacement is zero on both sides and matches. The surface charge changes from \(2\epsilon E_y\) to \((\epsilon_1+\epsilon_2)E_y\), and

\[
C=\frac{\epsilon_1+\epsilon_2}{2}.
\]

This requires the interface to lie in the plane of the strips. An interface at another height cuts field lines and changes the field.

**It is not the nearest-neighbour coefficient**

Let \(c_n\) be the mutual capacitance per length between two strips \(n\) places apart. With no other conductor present, the charge on strip 0 is

\[
Q_0=\sum_{n\ne0}c_n(\phi_0-\phi_n).
\]

Strips an even number of places away have the same potential and drop out. Those an odd number away differ by \(V\), and there is one on each side, so

\[
Q_0=2V(c_1+c_3+c_5+\dots).
\]

But \(Q_0=2\epsilon V\). Hence \(c_1+c_3+c_5+\dots=\epsilon\), and \(c_1\) is only part of it. In a thin comb of 100 strips with one central strip driven, I find \(c_1=0.849\,\epsilon\), while half the sum over all odd neighbours on both sides is \(1.0000\,\epsilon\). If you drive one strip and sense one neighbour, with all the others held at the potential of the sensed strip, \(c_1\) is the relevant quantity. If the others are instead tied to the driven strip, the sensed strip sees every \(c_n\) on both sides, about \(2.55\,\epsilon\) in total.

**Your TiN comb**

Take a relative permittivity of 2.7, a rough typical value for a dense organosilicate low-k film, and 5 V between neighbours. The ideal result is

\[
C=2.7\times8.8542\ \mathrm{aF/\mu m}=23.91\ \mathrm{aF/\mu m}=2.391\times10^{-11}\ \mathrm{F/m}.
\]

The half-strip charge is \(23.91\times5\simeq119.5\ \mathrm{aC/\mu m}\). With 100 fingers overlapping over \(100\ \mathrm{\mu m}\), there are 99 gaps in parallel:

\[
C_{\rm tot}=99\times100\ \mathrm{\mu m}\times23.91\ \mathrm{aF/\mu m}\simeq236.7\ \mathrm{fF}.
\]

The local field does require \(I\). Substituting \(u=2\pi x/p\),

\[
I=\frac p\pi\int_0^{\pi/2}\frac{du}{\sqrt{\cos u}}=\frac{2.62206}{\pi}\,p,
\qquad A=\frac VI=1.198\,\frac Vp .
\]

At mid-gap \(|\cos(2\pi x/p)|=1\), so the field there is \(A=0.0599\) MV/cm, below the mean \(V/g=0.100\) MV/cm. At 10 nm from an edge, \(|\cos(2\pi x/p)|=\sin(0.02\pi)=0.0628\), and the field is \(0.0599/\sqrt{0.0628}=0.239\) MV/cm. That distance is half the real metal thickness, so the last number is a rough guide to the crowding of the field. Breakdown fields of such films are roughly a few MV/cm, well above these values.

The corrections below are relative to the ideal capacitance. Each was computed with the other settings kept ideal, unless stated otherwise.

- The 20 nm metal thickness adds 5.9%. Treating the facing side walls as parallel plates would suggest \(t/g=4\%\), which is too little.
- If the low-k film ends 500 nm above the comb, with air beyond, the capacitance falls by 1.8%.
- Silicon 500 nm below, treated as a perfect conductor at the mean potential of the comb, raises it by 4.1%. Air and silicon together give +2.3%. These two figures hold only for balanced drive, with the silicon floating or held midway between the two combs, and part of the counted charge then ends on the silicon. Each half-strip has about \(0.90\,\epsilon\) to the silicon. The comb-to-comb capacitance measured with the substrate grounded and guarded is therefore about 41% below the ideal value, and with the substrate tied to one comb the measured value is about 49% above it. With the 20 nm metal thickness included these become about 35% below and 55% above. The perfect-conductor model needs accumulated or well-doped silicon: at a doping near \(10^{15}\ \mathrm{cm^{-3}}\) a depletion layer about 0.6 µm deep can form, which for thin strips changes the two figures to roughly 33% below and 39% above.
- Strips 25 nm wider at the same period, with gaps 25 nm narrower, give +3.7%.
- The outermost fingers raise the total for the whole comb by 0.5%. The finger ends depend on the layout. The ratio of gap to overlap, also 0.5%, underestimates their effect: with the tips 500 nm from bus bars 2 to 10 µm wide, ends and bus bars together add roughly 2% in a uniform medium.

The resistance of TiN matters if the fingers cannot charge within a measurement cycle. For a rough resistivity of \(100\ \mathrm{\mu\Omega\,cm}\), which depends strongly on deposition, one finger has

\[
R=\frac{10^{-6}\ \mathrm{\Omega\,m}\times10^{-4}\ \mathrm m}{(5\times10^{-7}\ \mathrm m)(2\times10^{-8}\ \mathrm m)}=10\ \mathrm{k\Omega}.
\]

Its capacitance is \(2\times23.91\times100\ \mathrm{aF}=4.78\ \mathrm{fF}\), so at 1 MHz \(\omega RC\simeq3\times10^{-4}\). The voltage drop along the fingers is negligible for this purpose.

For this comb, then, \(C=\epsilon\) is a useful first estimate, provided any conducting substrate is many periods away or sits at the mean potential. The corrections are a few percent each, but they add up: thickness, air and balanced silicon together give about +8%, and about +12% with the 25 nm width error. For an infinite comb, a guarded or tied substrate at depth \(h\) shifts the result by about \(p/4h\), which falls slowly: 12% at \(h=2p\) and 5% at \(h=5p\). For a comb of \(100\times100\ \mathrm{\mu m^2}\) in a uniform medium, fringing at its rim raises these to roughly 14% and 6.5%, and even a very distant ground still takes about 1%. With conducting silicon 500 nm below, the result is about 35% low if the silicon is guarded and about 55% high if it is tied to one comb; with the 0.6 µm depletion layer these become about 28% and 45%. Pads and bus bars are not included and must be subtracted or shielded: two pads of \(60\times60\ \mathrm{\mu m^2}\) over 500 nm of this film, coupled through floating silicon, add about 86 fF, over a third of the comb itself. If you extract the permittivity by setting \(\epsilon=C\), the thickness alone biases it upward by about 6%. Etch damage, moisture and anisotropy of a real low-k film are further departures that I have not sized.

Your dimensions are also coarse beside the finest interconnect lines, whose widths are tens of nanometres and which are usually taller than they are wide. The first assumption to fail there is zero thickness. For equal widths and gaps in a uniform medium, a line twice as tall as it is wide has \(C=3.05\,\epsilon\), about three times the thin-strip result. The absence of other conductors fails as well: with grounded planes one line height above and below, the line-to-line value drops to about \(2.57\,\epsilon\), and each half-line has about \(0.96\,\epsilon\) to the planes. The numerical output below lists the inputs and the main values.

## Computed values

```
INPUTS
strip width = gap: 500 nm; period: 1000 nm
TiN thickness: 20 nm
low-k relative permittivity (rough): 2.7
low-k thickness above and below comb, each: 500 nm
voltage between neighbours: 5.0 V
finger overlap: 100 um; fingers: 100; gaps: 99
TiN resistivity (rough): 100 micro-ohm cm
measurement frequency: 1 MHz
TESTS OF THE THEOREM (C/eps, dimensionless)
Fourier-Galerkin, equal widths: 1.000004
boundary elements, equal widths: 0.99998
width 0.3 p: Galerkin 0.74111, formula 0.74111
width 0.7 p: Galerkin 1.34933
product of these two Galerkin values: 1.00001
integral of 1/sqrt(cos u), 0 to pi/2: 2.62206
mid-strip density, Galerkin/closed form: 0.99991
line integral of field, strip to infinity: 0.500000 V per volt applied
central finger of finite comb, charge/(2 eps V): 1.00001
nearest-neighbour mutual coefficient/eps: 0.8490
half the sum over all odd neighbours/eps: 1.0000
EXAMPLE, IDEAL COMB
vacuum permittivity: 8.8542 aF/um
capacitance per length across a gap: 23.91 aF/um
same in SI: 2.391e-11 F/m
half-strip charge per length: 119.5 aC/um
capacitance of all gaps: 236.7 fF = 0.2367 pF
mean field in gap: 0.100 MV/cm
field at mid-gap: 0.0599 MV/cm
field in gap 10 nm from edge: 0.239 MV/cm
NEGLECTED EFFECTS (change of capacitance)
metal thickness 20 nm: +5.93 %
air above the cover: -1.78 %
conducting silicon below: +4.12 %
air above and silicon below together: +2.35 %
strips 25 nm wider, same period: +3.66 %
outer fingers, whole comb: +0.50 %
finger-end scale, gap/overlap: 0.50 %
resistance of one finger: 10.0 kohm
capacitance of one finger: 4.78 fF
omega R C of one finger: 3.0e-04 (dimensionless)
line twice as tall as wide, C/eps: 3.049 (dimensionless)
```
